# Bethe logarithms of hydrogen: the nS limit and circular Rydberg states, part 2

We seek the Bethe logarithm $\ln k_0(n,l)$ of hydrogen, with a pure Coulomb field and infinite nuclear mass, for $nS$ states at large $n$ and for circular states, $l=n-1$. In hartree units with $Z=1$, $E_n=-1/(2n^2)$ and $\Delta=E-E_n$,

$$\ln k_0(n,l)=\frac{n^3}{2}\sum_E W\,\ln|2\Delta| ,\qquad W=|\langle E|\mathbf p|nl\rangle|^2\Delta=|\langle E|\mathbf r|nl\rangle|^2\Delta^3 ,$$

with $k_0$ in Rydbergs. In acceleration form $W=|\langle E|\hat{\mathbf r}/r^2|nl\rangle|^2/\Delta$. The sum rule is $\sum_E W=\frac{2}{n^3}\delta_{l0}$, so for $l>0$ the logarithm may be replaced by $\ln(|\Delta|n^3)$. The corresponding part of the level shift is

$$\delta E=-\frac{4\alpha^3}{3\pi n^3}\ln k_0(n,l).$$

Write $\psi=u_{nl}(r)Y_{lm}/r$ and $R=\int u_{El'}\,r\,u_{nl}\,dr$. Then $|\mathbf r|^2$ is $R^2$ times $(l+1)/(2l+1)$ for $l'=l+1$, or $l/(2l+1)$ for $l'=l-1$. Final states are bound levels $m$ or continuum states with $E=k^2/2$, normalised to $\delta(E-E')$. With $\beta=1/n$, $D=2\Delta$, $r\,u_{nl}=\sum_sc_sr^se^{-\beta r}$ and $M_s=\int_0^\infty r^se^{-\beta r}u_{El'}\,dr$,

$$D\,M_s=(2\beta s-2)M_{s-1}+[l'(l'+1)-s(s-1)]M_{s-2},$$

$$\rho(E)=4^{l'+1}\prod_{j=1}^{l'}(1+2Ej^2)\,D^{-2l'-2}XQ^2,\qquad Q=\sum_sc_s\frac{M_s}{M_{l'}}.$$

For bound levels $R^2=\rho/m^3$ and $X=\left(\frac{m-n}{m+n}\right)^{2m}$; in the continuum $dR^2/dE=\rho$ and $X=e^{-4\arctan(nk)/k}/(1-e^{-2\pi/k})$. For $S$ states the weight density is $w_n=\tfrac{n^3}2\Delta^3\rho$.

Heuristic estimates gave $\ln k_0(nS)=L+c_2/n^2+\dots$ (this $c_2$ is not a coefficient $c_s$), a weight per unit energy $\propto\mathrm{sign}(\Delta)|\Delta|^{-1/3}$ near $\Delta=0$ for $S$ states, and, from an oscillator guess for circular states, $W_{+2}\approx2n^{-6}$ for the line $n\to n+2$.

Exact values come from summing these line strengths and integrating the continuum; "grid" values come from an independent diagonalisation in a sinc basis in $\ln r$.

## The $nS$ limit

At fixed $k$ the approach to the limit can be derived. Let $\phi(r;\varepsilon)$ be the $S$-wave solution of energy $\varepsilon$ with $\phi\approx r$ at the origin, so that $u_{n0}=2n^{-3/2}\phi(r;E_n)$. Its power series has coefficients polynomial in $\varepsilon$, and it is entire in $\varepsilon$. In acceleration form $w_n=2G^2/(k^2/2-E_n)$ with $G=\int u_{k1}\phi\,r^{-2}dr$. Beyond a fixed radius, split $u_{k1}$ into outgoing and incoming waves and turn the contours to $\pm i\infty$. For $\varepsilon=E_n$ this is allowed, since on $r=se^{i\theta}$ the exponent $-ks\sin\theta-\beta s\cos\theta$ is negative throughout the quadrant. On the turned contour the wave falls as $e^{-k|r|}$, while $\phi$ grows at an exponential rate of at most $\sqrt{2|\varepsilon|}$, so $G$ is analytic for $2|\varepsilon|<k^2$. Hence $w_n(k)$ is a power series in $1/n^2$ for $nk>1$, and $(w_{10}-w_{20})/(w_{20}-w_{40})$ should be near $(\tfrac1{100}-\tfrac1{400})/(\tfrac1{400}-\tfrac1{1600})=4$. At $k=1$ the values 0.2094135, 0.2099328, 0.2100638 per hartree give 3.9659, within the tested window $4\pm0.3$.

The statement is not uniform as $k\to0$, so it does not prove an expansion of the whole sum. The output shows this. The bound-state part is $-0.014495$ for $1S$, $0.016040$ for $10S$ and $0.038238$ for $40S$. It moves by 0.022 between $n=10$ and $n=40$, while the total moves by only 0.0047. A conjectured reason is that the threshold lies at $\Delta=1/2n^2$, so the odd weight $|\Delta|^{-1/3}$ leaves a piece of order $n^{-4/3}\ln n$ that passes from bound states to continuum without changing the total.

The limit is therefore established numerically, under the assumption that $\ln k_0(nS)$ has an asymptotic series in integer powers of $1/n$.

| $n$ | $\ln k_0(nS)$ |
|---|---|
| 1 | 2.984128556 |
| 2 | 2.811769893 |
| 5 | 2.740823728 |
| 10 | 2.727646939 |
| 20 | 2.723967084 |
| 40 | 2.722991205 |

The values decrease over all $n$ computed. A polynomial in $1/n$ is passed through $n=8,10,12,16,20,24,32,40$ (set A) and another through the disjoint set $n=6,9,14,18,22,28,36$ (set B), with the $1/n$ coefficient left free. The constant terms are 2.722654335 and 2.722654334. The tests demand agreement within $10^{-6}$ and a distance below $5\times10^{-6}$ from 2.72265. The $1/n$ coefficients come out as $6.0\times10^{-9}$ and $1.6\times10^{-7}$, against a tested bound of $10^{-4}$, which is compatible with zero as the estimate predicted. Both sets give $c_2=0.55359$, and $c_3$ is $-0.5990$ or $-0.5988$. The set A polynomial predicts $28S$, which it was not fitted to, with a difference (predicted minus direct) of $-1.1\times10^{-14}$, tested to $10^{-8}$. This last check concerns interpolation and says less about the extrapolation than the agreement of the two sets. A term such as $n^{-2}\ln n$ would be absorbed differently by sets with different $n$, so the agreement makes one unlikely without excluding it. The result is

$$\ln k_0(nS)\simeq2.722654+\frac{0.5536}{n^2}-\frac{0.599}{n^3},\qquad k_0(\infty S)=15.22\ \mathrm{Ry}=207.1\ \mathrm{eV}.$$

The mean excitation energy stays far above the binding energy, which tends to zero, because the weight is set by the region near the nucleus.

## Circular states to two orders

For $l=n-1$, $u=cr^ne^{-r/n}$ with $c^2=(2/n)^{2n+1}/(2n)!$, and only $s=n+1$ occurs. Take first $l'=n$, $m=n+q$, $q\ge1$. One recursion step gives $Q=c[2\beta(n+1)-2]/D=2c/(nD)$. The other factors are $D=q(2n+q)/(n^2m^2)$, $X=[q/(2n+q)]^{2n+2q}$ and $\prod_{j\le n}(1-j^2/m^2)=(2n+q)!/[(q-1)!\,m^{2n+1}]$. Collecting powers,

$$R_q^2=2^{4n+5}m^{2n+4}n^{2n+5}\frac{q^{2q-4}}{(q-1)!}\frac{(2n+q)!}{(2n)!}(2n+q)^{-4n-2q-4}.$$

Put $\epsilon=q/n$, $m=n(1+\epsilon)$, $2n+q=2n(1+\epsilon/2)$ and $(2n+q)!/(2n)!=(2n)^q\prod_{j\le q}(1+j/2n)$. The power of 2 becomes $4n+5+q-4n-2q-4=1-q$, and that of $n$ becomes $5-q$. The logarithms of the remaining factors are $(2n+4)\ln(1+\epsilon)=2q+(4q-q^2)/n$, $-(4n+2q+4)\ln(1+\epsilon/2)=-2q-(2q+q^2/2)/n$, and $q(q+1)/4n$ from the product, each up to $O(n^{-2})$. Their sum is $(9q-5q^2)/4n$, so

$$R_q^2=2^{1-q}n^{5-q}\frac{q^{2q-4}}{(q-1)!}\left[1+\frac{9q-5q^2}{4n}+O(n^{-2})\right].$$

This gives $R_1^2=n^4(1+1/n)$, $R_2^2=\tfrac12n^3(1-1/2n)$ and $R_3^2=\tfrac98n^2$ at the orders needed. The energy difference is $\Delta=qn^{-3}(1+\epsilon/2)/(1+\epsilon)^2$ for either sign of $q$, so

$$\ln\frac{|\Delta|n^3}{|q|}=\left(\frac\epsilon2-\frac{\epsilon^2}8\right)-2\left(\epsilon-\frac{\epsilon^2}2\right)=-\frac32\epsilon+\frac78\epsilon^2,$$

and $\Delta^3=q^3n^{-9}(1-\tfrac92\epsilon)$. The angular factor is $n/(2n-1)=\tfrac12(1+1/2n)$. Adding relative corrections, $1+\tfrac12-\tfrac92=-3$ for $q=1$ and $-\tfrac12+\tfrac12-9=-9$ for $q=2$. The downward line to $(n-1,l-1)$ has the radial integral of $q=1$ with $n\to n-1$, namely $(n-1)^4(1+1/n)=n^4(1-3/n)$. Its angular factor is $(n-1)/(2n-1)=\tfrac12(1-1/2n)$ and $\epsilon=-1/n$, so the correction is $-3-\tfrac12+\tfrac92=1$. Thus

$$W_{+1}=\tfrac12n^{-5}\left(1-\tfrac3n\right),\quad W_{-1}=-\tfrac12n^{-5}\left(1+\tfrac1n\right),\quad W_{+2}=2n^{-6}\left(1-\tfrac9n\right),\quad W_{+3}=\tfrac{243}{16}n^{-7}.$$

At order $n^{-6}$ the weights add to $-\tfrac32-\tfrac12+2=0$, as the sum rule requires, and the leading $W_{+2}$ confirms the oscillator guess.

For upward lines with $l'=n-2$ three recursion steps are needed. In units of $M_{n-2}$, $M_{n-1}=-2\beta/D$. In the next step $2\beta n-2=0$, so $M_n=-2(n-1)/D$. Then $DM_{n+1}=2\beta M_n+(2-4n)M_{n-1}=[-4\beta(n-1)+2\beta(4n-2)]/D=4/D$, and $Q=4c/D^2$. The ratio to the $l'=n$ strength at the same $m$ is $\tfrac14n^2D^2/\{[1-(n-1)^2/m^2][1-n^2/m^2]\}$. With $D\approx2q/n^3$ and brackets $2(q+1)/n$ and $2q/n$ it tends to $q/[4(q+1)n^2]$. For $q=1$ this gives $W=n^{-7}/16$, multiplied by a logarithm of order $1/n$, and for $q=2$ a weight of order $n^{-8}$. Neither enters at order $n^{-7}$.

The products of weight and logarithm are

$$+1:\ \tfrac12n^{-6}\left[-\tfrac32+\left(\tfrac92+\tfrac78\right)\tfrac1n\right],\qquad -1:\ -\tfrac12n^{-6}\left[\tfrac32+\left(\tfrac32+\tfrac78\right)\tfrac1n\right],$$

$$+2:\ 2n^{-6}\left[\ln2-\frac{9\ln2+3}n\right],\qquad +3:\ \tfrac{243}{16}n^{-7}\ln3 .$$

The $n^{-6}$ terms add to $2\ln2-\tfrac32$. The $n^{-7}$ terms add to $\tfrac{43}{16}-\tfrac{19}{16}-6-18\ln2+\tfrac{243}{16}\ln3$, whose rational part is $-\tfrac92$. Multiplying by $n^3/2$ and then by $n^3$,

$$n^3\ln k_0=d_0+\frac1n\left[\tfrac{243}{32}\ln3-9\ln2-\tfrac94\right]+O(n^{-2}),\qquad d_0=\ln2-\tfrac34 .$$

Since $l^3=n^3(1-3/n+\dots)$, the first correction in terms of $l$ is the bracket minus $3d_0$, and the rational parts cancel:

$$l^3\ln k_0(l+1,l)=d_0+\frac{d_1}l+O(l^{-2}),\qquad d_1=\tfrac{243}{32}\ln3-12\ln2 .$$

Numerically $d_0=-0.056852819$ and $d_1=0.0248209$, while the bracket is $-0.1457376$. The leading constant is the same for $l^3$ and $n^3$, but the first correction is about six times smaller with $l^3$.

One step is not proved. Each further line is smaller by a power of $n$ at fixed $q$, the leading form of $R_q^2$ giving $R_{q+1}^2/R_q^2=(q/2n)(1+1/q)^{2q-2}$, so that successive weights have a ratio near $\exp(2)\,q/2n$ for $1\ll q\ll n$. At threshold $X=e^{-4n}$, $D=n^{-2}$, and Stirling's formula gives $c^2\sim e^{2n}n^{-4n}$, so $\rho\sim4^nn^{4n}e^{-4n}c^2=(2/e)^{2n}$ up to powers of $n$. No uniform bound over all $q$ and the continuum is derived, and the order of the remainder rests on two numerical tests. A polynomial in $1/l$ through the complete values at $l=10,12,16,20,24,32,40,48$ gives $d_0=-0.056852819$ and $d_1=0.0248209$, tested to $10^{-7}$ and $10^{-5}$, with a fitted $d_2=0.03814$. At $n=1000$ the lines from $q=-1$ to 15 satisfy the sum rule and give $l^3\ln k_0=-0.056827936$ against $d_0+d_1/l=-0.056827974$, tested to $0.2/n^2$. The difference, $3.8\times10^{-8}$, matches $d_2/999^2$. The four expansions of $W$ are tested there too: $n^5W_{+1}=0.4985032$, $n^5W_{-1}=-0.5005004$, $n^6W_{+2}=1.98210$, $n^7W_{+3}=14.9245$. For $(n+1,l-1)$ the printed $n^7W=0.0623$ lies close to $1/16$, and only the bound $n^7|W|<1$ is asserted.

The output also shows $n^8W_{+4}=165.88$, near its leading value $512/3$. This one line adds $\tfrac12\cdot165.88\ln4/n^2$, of order $100/n^2$, to $n^3\ln k_0$ (with the logarithm taken as $\ln(|\Delta|n^3)$), while the whole $n^{-2}$ coefficient of $n^3\ln k_0$, obtained from the fitted $d_2$ by re-expanding in $1/n$, is $d_2+4d_1+6d_0\approx-0.20$. The order-$n^{-2}$ pieces therefore cancel almost completely. The series is accurate at moderate $l$, but a sum of exact weights cut off after a few lines need not be.

## Comparison and worked example

| $l$ | $l^3\ln k_0(l+1,l)$ | exact / leading |
|---|---|---|
| 1 | $-0.03001671$ | 0.5280 |
| 5 | $-0.05099077$ | 0.8969 |
| 10 | $-0.05407927$ | 0.9512 |
| 40 | $-0.05621003$ | 0.9887 |

The form $-0.0569/l^3$ is asymptotic only. At $2P$ the true value is about half of it, and at $l=10$ it falls short of it by 5 percent of the leading value.

Take hydrogen in the nonrelativistic Coulomb model with infinite nuclear mass, $\alpha=7.29735\times10^{-3}$ and $1\,E_h=6.57968\times10^{15}$ Hz. For $40S$ the limit alone gives 2.7226543 against the exact 2.7229912. Adding $0.55359/1600=0.0003460$ gives 2.7230003, too high by $9.1\times10^{-6}$, which is the size of $c_3/40^3=-0.5990/64000=-9.4\times10^{-6}$. This comparison is not independent, since $n=40$ belongs to set A. With $4\alpha^3/(3\pi\,40^3)=2.576943\times10^{-12}\,E_h$,

$$\delta E(40S)=-2.576943\times10^{-12}\times2.7229912=-7.0170\times10^{-12}\,E_h=-46.170\ \mathrm{kHz}.$$

The limit alone gives $-46.164$ kHz. The difference of 5.7 Hz is $1.2\times10^{-4}$ of the exact value. A finite proton mass would change the shift at the rough relative level of $10^{-3}$, so the last digits serve only to compare the two evaluations within the model.

For $n=41$, $l=40$ the leading estimate is $-0.056852819/64000=-8.8833\times10^{-7}$, larger in magnitude than the exact $-8.7828\times10^{-7}$ by 1.1 percent of the latter. The two-term form gives $(-0.0568528+0.0248209/40)/64000=-8.7863\times10^{-7}$, off by 0.04 percent of the exact value, the size of $d_2/1600=2.4\times10^{-5}$ relative to 0.0562. With the prefactor $2.392948\times10^{-12}\,E_h$,

$$\delta E(41,40)=+2.392948\times10^{-12}\times8.7828\times10^{-7}=2.102\times10^{-18}\,E_h=0.0138\ \mathrm{Hz}.$$

The sign is opposite to that of the $S$ state because $\ln2<3/4$: the unequal spacing of the levels $n\pm1$ outweighs the second harmonic. Along the circular sequence this part of the shift falls as $n^{-6}$, against $n^{-3}$ for $S$ states. Both results were obtained for the pure Coulomb field, with its degeneracy in $l$ and its unperturbed level spacing. Rydberg states with quantum defects and levels mixed by external fields are not covered.

## Values computed for the example and the checks

```
R^2/dE 2S->kP, k=0.5 (bohr^2/Eh): formula 4.78067007 quadrature 4.78067007
ln k0(1S) = 2.984128556
ln k0(2S) = 2.811769893
ln k0(3S) = 2.767663612
ln k0(4S) = 2.749811840
ln k0(5S) = 2.740823728
ln k0(8S) = 2.730267261
ln k0(10S) = 2.727646939
ln k0(12S) = 2.726179341
ln k0(16S) = 2.724679356
ln k0(20S) = 2.723967084
ln k0(24S) = 2.723573874
ln k0(28S) = 2.723334123
ln k0(32S) = 2.723177239
ln k0(40S) = 2.722991205
grid ln k0(1S) = 2.984128
grid ln k0(2S) = 2.811770
grid ln k0(5S) = 2.740824
grid ln k0(10S) = 2.727647
limit L: set A 2.722654335, set B 2.722654334
set A c1 = 6.0e-09, c2 = 0.55359, c3 = -0.5990, c4 = 0.612
set B c1 = 1.6e-07, c2 = 0.55359, c3 = -0.5988
28S predicted from set A minus direct = -1.1e-14
bound-state part: 1S -0.014495, 10S 0.016040, 40S 0.038238
w_n(k=1) (1/Eh), n=10,20,40: 0.2094135 0.2099328 0.2100638
difference ratio of w_n = 3.9659
l=1: ln k0 = -3.0016709e-02, l^3 ln k0 = -0.03001671
l=2: ln k0 = -5.2321481e-03, l^3 ln k0 = -0.04185719
l=3: ln k0 = -1.7336615e-03, l^3 ln k0 = -0.04680886
l=5: ln k0 = -4.0792617e-04, l^3 ln k0 = -0.05099077
l=10: ln k0 = -5.4079265e-05, l^3 ln k0 = -0.05407927
l=16: ln k0 = -1.3470635e-05, l^3 ln k0 = -0.05517572
l=24: ln k0 = -4.0335281e-06, l^3 ln k0 = -0.05575949
l=40: ln k0 = -8.7828175e-07, l^3 ln k0 = -0.05621003
l=48: ln k0 = -5.0925998e-07, l^3 ln k0 = -0.05632008
grid ln k0(l=1) = -3.0016708e-02
grid ln k0(l=2) = -5.2321481e-03
grid ln k0(l=5) = -4.0792617e-04
fit d0 = -0.056852819, d1 = 0.0248209, d2 = 0.03814
derived d0 = -0.056852819, d1 = 0.0248209, 1/n coefficient = -0.1457376
n=1000: n^5 W(+1) = 0.4985032, n^5 W(-1) = -0.5005004
n=1000: n^6 W(+2) = 1.98210, n^7 W(+3) = 14.9245
n=1000: n^7 W(n+1,l-1) = 0.0623, n^8 W(+4) = 165.88
l=999: l^3 ln k0 = -0.056827936, d0+d1/l = -0.056827974
alpha = 7.2973525643e-03, 1 Eh = 6.57968392e+15 Hz, 1 Ry = 13.6056931 eV
limit k0 = 15.22067 Ry = 207.088 eV
4 alpha^3/(3 pi n^3): n=40 2.576943e-12 Eh, n=41 2.392948e-12 Eh
40S: exact 2.7229912, L 2.7226543, L+c2/n^2 2.7230003
40S shift = -7.016994e-12 Eh = -46169.60 Hz
40S shift from L alone = -46163.89 Hz
l=40: d0/l^3 = -8.883253e-07, (d0+d1/l)/l^3 = -8.786296e-07
n=41,l=40 shift = 2.10168e-18 Eh = 1.38284e-02 Hz
exact/leading: l=1 0.5280, l=5 0.8969, l=10 0.9512, l=40 0.9887
```
